# Constant film potential and parabolic oxidation under a uniform field, part 2

An oxide film grows as cations (index i, \(z_i=Z\)) and electrons (index e, \(z_e=-1\)) cross it from metal at \(x=0\) to oxygen at \(x=L\). Species \(s\) has charge \(z_se\), diffusivity \(D_s\), concentration \(C_s(x)\), fixed at both boundaries, and outward number flux \(J_s\). The electrostatic potential is \(\psi\), the oxide permittivity \(\varepsilon\), and the oxide volume per arriving cation \(\Omega\). For a uniform field \(E\),

\[
V=\psi(L)-\psi(0),\qquad \varphi=\frac{eV}{k_BT},\qquad E=-\frac{V}{L}.
\]

The first derivation integrated the transport equation:

\[
J_s=\frac{D_s}{L}\,\frac{z_s\varphi}{e^{z_s\varphi}-1}\left[C_s(0)-C_s(L)e^{z_s\varphi}\right].
\]

With \(B(u)=\frac{u}{e^u-1}\), \(B(0)=1\) and \(B(-u)=e^uB(u)\), zero net current fixes \(\varphi\) independently of \(L\):

\[
F(\varphi)=\sum_s z_sD_s\left[B(z_s\varphi)C_s(0)-B(-z_s\varphi)C_s(L)\right]=0 .
\]

With \(w=e^\varphi>0\), the closed forms are, for \(Z=1\),

\[
w=\frac{D_iC_i(0)+D_eC_e(L)}{D_iC_i(L)+D_eC_e(0)} ,
\]

and, for \(Z=2\), the positive root of

\[
\begin{aligned}
&\left[4D_iC_i(L)+D_eC_e(0)\right]w^2
+D_e\left[C_e(0)-C_e(L)\right]w\\
&\qquad-\left[4D_iC_i(0)+D_eC_e(L)\right]=0 .
\end{aligned}
\]

Growth follows \(dL/dt=k/L\), so \(L^2=L_0^2+2kt\), with

\[
k=\Omega D_i\left[B(Z\varphi)C_i(0)-B(-Z\varphi)C_i(L)\right].
\]

The growth condition is

\[
C_i(0)C_e(0)^Z>C_i(L)C_e(L)^Z .
\]

The second derivation treats each species as a voltage source with a resistance. With \(i_s=z_seJ_s\),

\[
i_sR_s=\mathcal E_s-V ,
\]
\[
\mathcal E_s=\frac{k_BT}{z_se}\ln\frac{C_s(0)}{C_s(L)},\qquad
R_s=\frac{k_BT}{z_s^2e^2}\int_0^L\frac{dx}{D_sC_s}.
\]

In a uniform field, with \(\xi=x/L\), \(C_s(x)=c_s(\xi)\), \(J_s=\frac{D_s}{L}j_s\) and \(a_s=c_se^{z_s\varphi\xi}\), we have \(da_s/d\xi=-j_se^{z_s\varphi\xi}\) and

\[
R_s=L\,r_s(\varphi),\qquad
r_s=\frac{k_BT}{z_s^2e^2D_s}\int_0^1\frac{d\xi}{c_s}.
\]

The example is oxide on zinc at 600 K, growing from 3 to 20 nm, with \(Z=2\) and \(k_BT/e=0.0517\) V:

- \(D_i=1.0\times10^{-10}\) cm²/s and \(\Omega=0.024\) nm³.
- \(C_i(0)=1.0\times10^{16}\) cm⁻³ and \(C_i(L)=1.0\times10^{14}\) cm⁻³.
- \(C_e(0)=2.0\times10^{16}\) cm⁻³ and \(C_e(L)=2.0\times10^{14}\) cm⁻³.
- Electron mobility 50 cm²/Vs, giving \(D_e=2.585\) cm²/s.

The results were \(\varphi=-4.605\), \(V=-0.238\) V, \(k=0.0221\) nm²/s and a growth time of about 2.5 h.

### The growth law from the circuit

For one cation species and electrons, \(i_i=-i_e\). Subtracting the electron relation \(i_eR_e=\mathcal E_e-V\) from the ion relation gives

\[
i_i(R_i+R_e)=\mathcal E_i-\mathcal E_e .
\]

Since \(i_i=ZeJ_i\) and \(R_s=Lr_s\),

\[
\frac{dL}{dt}=\Omega J_i=\frac{k}{L},\qquad
k=\frac{\Omega(\mathcal E_i-\mathcal E_e)}{Ze(r_i+r_e)} .
\]

Because \(r_i\) and \(r_e\) are evaluated at the constant root \(\varphi\), \(k\) is constant and the growth is parabolic. The driving voltage is

\[
\mathcal E_i-\mathcal E_e=\frac{k_BT}{Ze}
\ln\frac{C_i(0)C_e(0)^Z}{C_i(L)C_e(L)^Z}.
\]

It is positive under the growth condition found earlier. That condition now has a direct meaning: moving one cation together with \(Z\) electrons outward must lower the free energy.

To confirm that the two expressions for \(k\) agree, integrate \(da_s/d\xi=-j_se^{z_s\varphi\xi}\):

\[
c_s(0)-c_s(1)e^{z_s\varphi}
=j_s\frac{e^{z_s\varphi}-1}{z_s\varphi}.
\]

Solving for \(j_s\) reproduces the flux of the first derivation. The resistance integral follows from the same equation, since \(d\xi/c_s=e^{z_s\varphi\xi}d\xi/a_s=-da_s/(j_sa_s)\). For \(j_s\ne0\),

\[
\int_0^1\frac{d\xi}{c_s}
=\frac{1}{j_s}\left[\ln\frac{c_s(0)}{c_s(1)}-z_s\varphi\right].
\]

Inserting this integral into the definition of \(r_s\) gives \(r_s=(\mathcal E_s-V)/(z_seD_sj_s)\). Zero current requires \(D_ej_e=ZD_ij_i\), so

\[
r_i+r_e=\frac{\mathcal E_i-V}{ZeD_ij_i}-\frac{\mathcal E_e-V}{ZeD_ij_i}
=\frac{\mathcal E_i-\mathcal E_e}{ZeD_ij_i}.
\]

The circuit formula then becomes \(k=\Omega D_ij_i\), which is the expression found in the first derivation.

In the zinc example, the source voltages are \(\mathcal E_i=0.119\) V and \(\mathcal E_e=-0.238\) V. The film voltage sits at the electron value because the electron resistance is so small. With all boundary concentrations fixed, setting \(D_e/D_i\) to 0.01, 1 and 100 gives \(V=0.108\), 0 and \(-0.182\) V. The zero occurs because \(2[C_i(0)-C_i(L)]=C_e(0)-C_e(L)\) for these data, so equal diffusivities make \(F(0)=0\).

A separate test solved the transport equation by finite differences and searched for the zero-current field. In arbitrary consistent units it used \(D_i=1\), \(D_e=30\), ion boundary values 1 and 0.05, and electron values 0.8 and 0.1. For \(Z=1\) and \(Z=2\), at thicknesses 1, 4 and 16, the largest absolute difference in \(\varphi\) from the closed forms was \(5.3\times10^{-6}\). A growth run for \(Z=2\), with \(\Omega=0.1\), initial thickness 1 and duration 100, reached a thickness of 7.680. Its relative difference from the parabola was \(6.8\times10^{-7}\).

### What each derivation assumes

Both derivations use linear transport, the Einstein relation, fixed boundary concentrations, constant fluxes across the film and zero net current. They differ in where the uniform field enters and in the boundary values they allow.

The first uses the uniform field at once, to evaluate the integral of \(e^{z_s\varphi x/L}\). In return it gives explicit fluxes, and it permits a boundary concentration to be zero as long as the current equation has a root. The second needs positive boundary concentrations, because it contains their logarithms. Its circuit relation survives a nonuniform field, but the step \(R_s=Lr_s(\varphi)\) does not survive in general. Space charge can therefore change the growth law without changing the source voltages.

The relevant length is the Debye length,

\[
L_D=\sqrt{\frac{\varepsilon k_BT}{e^2C_e(0)}} .
\]

With relative permittivity 8.5, it is 35 nm in the example. This form counts electrons only; replacing \(C_e(0)\) by \(C_e(0)+Z^2C_i(0)\) gives 20 nm. Solving Poisson's equation together with the transport equations changes the ion flux, relative to its uniform-field value at the same thickness, by \(-0.05\%\) at 3 nm, \(-0.5\%\) at 10 nm, \(-2.0\%\) at 20 nm and \(-10\%\) at 50 nm.

The sign can be understood for weak space charge. In the uniform-field solution, the electron profile is convex. The ion profile is concave, and \(2C_i=C_e\) at both ends. Thus \(2C_i>C_e\) inside, and the net charge is positive. Poisson's equation then makes \(\psi\) concave, so it lies above the straight line between its end values. Fast electrons keep those end values fixed. For any potential profile, the integrating factor gives

\[
J_i=\frac{D_i\left[C_i(0)-C_i(L)e^{Z\varphi}\right]}
{\int_0^L e^{Ze[\psi(x)-\psi(0)]/k_BT}\,dx}.
\]

Raising \(\psi\) inside the film increases the denominator and lowers the flux. The voltage remains constant here, but \(L\,dL/dt\) slowly decreases.

The constant-flux assumption can also be sized. For a moving outer boundary, \(C_s=c_s(x/L)\) gives \(\partial C_s/\partial t=-(\xi/L)(dL/dt)\,dc_s/d\xi\). Particle conservation, multiplied by \(L^2/D_s\), becomes

\[
\frac{d^2c_s}{d\xi^2}
=-(z_s\varphi+\kappa_s\xi)\frac{dc_s}{d\xi},\qquad
\kappa_s=\frac{k}{D_s}.
\]

For the ions \(\kappa_i=2.2\times10^{-6}\). At fixed \(\varphi\), storage changes the outer ion flux by a relative \(-2\times10^{-7}\).

The falling field requires a small change of the interface charge \(\varepsilon E\). Its rate is \(\varepsilon|V|(dL/dt)/L^2\) in magnitude. Dividing by the ion current \(Ze(dL/dt)/\Omega\) gives \(\varepsilon|V|\Omega/(ZeL^2)\), about \(1.5\times10^{-4}\) at 3 nm and less in thicker films. Zero net current is therefore a good approximation in this example.

### The thin end and real zinc films

The voltage is constant, so the field and the predicted flux grow without bound as \(L\to0\). The model must fail there. One cause is nonlinear ion hopping. For hop length \(b\), the difference between forward and backward hop rates is proportional to \(\sinh u\), with \(u=Ze|E|b/(2k_BT)\), instead of \(u\). For \(b=0.3\) nm, the excess \(\sinh u/u-1\) is 3.6% at 3 nm and 0.08% at 20 nm. Another cause is finite reaction speed: an interface cannot supply an unlimited flux while keeping its concentration fixed.

A larger omission is the image force. An ion at distance \(x\) from the metal has the extra energy \(-Z^2e^2/(16\pi\varepsilon x)\), which is \(-3.3\,k_BT\) at 1 nm in the example and is not contained in \(\psi\). A continuum estimate adds this energy to the exponent in the denominator of \(J_i\), keeps the boundary electrochemical potentials fixed, and cuts the image off at 0.3 to 0.5 nm. It raises the ion flux about 30 to 70 times at 3 nm and 4 to 5 times at 20 nm. The product \(LJ_i\) then falls by a factor of roughly 7 to 15 over this range, so the parabola need not hold for a real film this thin. The numbers are rough, because continuum electrostatics is strained at such distances. The mean ion spacing, \(C_i(0)^{-1/3}=46\) nm, also exceeds the film thickness, so the smooth space charge used above is only a lateral average.

Electron transport is also less simple in thin films. With an effective mass of 0.25 electron masses, the estimated mean free path is about 2 nm, so drift-diffusion is doubtful at 3 nm. The voltage is insensitive to this: reducing \(D_e\) by a factor of \(10^6\) shifts it by only 0.4 mV. A rough zero-temperature estimate with a mean barrier of 0.43 eV makes one-way tunnelling about equal to the one-way drift-diffusion exchange at 3 nm (ratio 0.9 from the leading-order formula, 1.2 from the full WKB integral). Thermal excitation at 600 K raises this ratio by a factor of roughly two to three. The drift-diffusion exchange is itself an overestimate at 3 nm: it is five times the thermionic limit \(C_e(L)\sqrt{k_BT/2\pi m^*}\) for crossing the barrier top, where \(m^*\) is the effective mass. In this estimate tunnelling exceeds that limit by more than a factor of ten and dominates, provided states are available on both sides. At 20 nm, tunnelling through the whole film thickness is negligible, although thermally assisted tunnelling through the tip of the sloping barrier remains comparable to the drift-diffusion exchange. If the boundary electrons are in local equilibrium with the states between which tunnelling occurs, tunnelling too has zero net flow when the electron electrochemical potentials are equal. It then supports the same voltage. The electrons are dilute, with \(C_e(0)\) only 0.2% of the effective band density of states.

For a real zinc film, the computed time of 2.5 h is an illustration and not a prediction. If both interfaces are in local equilibrium, with zinc metal on one side and oxygen on the other, \(\mathcal E_i-\mathcal E_e\) must equal the free energy released in forming one unit of ZnO divided by \(2e\). Tabulated data give about 1.5 V at 600 K and 1 bar. The example has only 0.36 V, which would correspond to an oxygen pressure near \(10^{-39}\) to \(10^{-38}\) bar. Keeping the metal-side values and \(2C_i=C_e\) at both ends, a drive of 1.5 V gives \(V=-1.0\) V and a value of \(k\) about four times larger. The field at 3 nm is then 3.3 MV/cm, and the hopping excess is 76% at 3 nm and 1.4% at 20 nm, so linear transport fails at the thin end. The ion diffusivity and boundary concentrations are especially uncertain; they depend on temperature, oxygen pressure and the state of the interfaces. At fixed voltage and concentrations, the time is inversely proportional to \(D_i\). Real films may also carry ions along grain boundaries, which this model omits. Oxide in contact with metallic zinc may contain far more carriers than assumed here. If every boundary concentration were 100 times larger, with the other parameters fixed, \(k\) would rise by a factor of 100 and \(L_D\) would fall to 3.5 nm. The 10% reduction of flux by space charge would then occur at 5 nm instead of 50 nm, and the uniform-field parabola would not cover growth to 20 nm. The numerical output lists the values for the original parameters.

## Table of computed values

```
test: largest error of phi, grid vs formula = 5.3e-06
test: relative error of final L, run vs parabola = 6.8e-07
test: thickness ratio L/L0 reached in growth run = 7.680
temperature = 600 K
thermal voltage kT/e = 0.05170 V
oxide volume per cation = 0.024 nm^3
ion diffusivity = 1.0e-10 cm^2/s
electron mobility = 50 cm^2/Vs
electron diffusivity = 2.585 cm^2/s
ion concentration, metal side = 1.0e+16 cm^-3
ion concentration, oxygen side = 1.0e+14 cm^-3
electron concentration, metal side = 2.0e+16 cm^-3
electron concentration, oxygen side = 2.0e+14 cm^-3
relative permittivity = 8.5
electron mass ratio = 0.25
ion hop length = 0.3 nm
reduced film potential phi = -4.6052
film potential V = -0.2381 V
fast-electron limit of V = -0.2381 V
slow-electron limit of V = 0.1191 V
V for De/Di = 0.01: 0.1075 V
V for De/Di = 1: 0.0000 V
V for De/Di = 100: -0.1823 V
ion flux over pure-diffusion flux = 9.304
field at L = 3 nm: 0.7937 MV/cm
ion flux at L = 3 nm: 3.070e+13 cm^-2 s^-1
field at L = 20 nm: 0.1191 MV/cm
ion flux at L = 20 nm: 4.606e+12 cm^-2 s^-1
parabolic constant k = 0.02211 nm^2/s
parabolic constant k = 2.211e-16 cm^2/s
growth time, 3 to 20 nm = 8843 s
growth time, 3 to 20 nm = 2.46 h
Debye length at metal side = 34.8 nm
space-charge change of flux at 3 nm: -0.045 %
space-charge change of flux at 10 nm: -0.500 %
space-charge change of flux at 20 nm: -1.951 %
space-charge change of flux at 50 nm: -10.429 %
hopping excess at 3 nm: 3.572 %
hopping excess at 20 nm: 0.080 %
storage parameter k/Di = 2.21e-06
storage change of outer ion flux = -2.1e-07
band density of states Nc = 8.87e+18 cm^-3
degeneracy ratio, metal side = 2.25e-03
electron mean free path = 2.35 nm
shift of V if De is cut by 1e6 = 0.394 mV
mean tunnel barrier = 0.434 eV
tunnel/drift-diffusion at 3 nm: 9.26e-01
tunnel/drift-diffusion at 20 nm: 1.66e-26
```
